**Screening length and mesh spacing in degenerate silicon**

The program tests $L=L_D\sqrt{F_{1/2}(\eta)/F_{-1/2}(\eta)}$ with $L_D=\sqrt{\varepsilon kT/(e^2n)}$. Here $n$ is the electron density, $\varepsilon$ the permittivity, $\eta$ the Fermi level above the band edge in units of $kT$, and $F_j$ the normalized Fermi–Dirac integral. It asserts the dilute and low-temperature limits, and compares decay lengths from a nonlinear finite-difference Poisson solver with the mesh formula. It also asserts that the solver's surface fields agree with the first integral of Poisson's equation, and that the three-point kinetic-energy error agrees with a box spectrum. The six-valley wave response is compared with diagonalization in a weak cosine potential, and the hard-wall depletion with a sum over box states. For silicon at $10^{20}\ \mathrm{cm^{-3}}$ and 300 K, the output gives $L_D=0.409$ nm and $L=0.603$ nm, hence ten-interval spacings of 0.0409 nm and 0.0603 nm. It also shows that in the local model, which leaves out the depletion at a wall, Boltzmann statistics overstate the surface field by a factor of 2.02 at 0.05 V of accumulation bending. A separate estimate shows that a hard wall empties a width of 1.44 nm in a flat potential.

## Numerical check

```python
"""Result under test: the local screening length of n-type silicon is
L = L_D*sqrt(F_{1/2}(eta)/F_{-1/2}(eta)), L_D = sqrt(eps*kT/(e^2*n)),
and ten mesh intervals per length mean h = L_D/10 (nondegenerate) or L/10.
F_j: Fermi-Dirac integral divided by Gamma(j+1); eta: Fermi level above the
band edge over kT; n: electron density; eps: permittivity; u: potential
times e/kT. In the nonlinear solver, distance is measured in L_D.
Silicon parameters are rough typical values. SI units inside the program.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

e, hbar, kB, m0 = sc.e, sc.hbar, sc.k, sc.m_e
nm = 1e-9
T, n = 300.0, 1e26
eps_rel, ox_rel = 11.7, 3.9
eps = eps_rel * sc.epsilon_0
ml, mt = 0.92 * m0, 0.19 * m0
lattice = 0.543 * nm
layer = 20 * nm
bend = 0.05
alpha = 0.5 / e          # nonparabolicity, 1/J
active = 0.8             # trial active donor fraction
kT = kB * T
mdos = (36 * ml * mt**2) ** (1 / 3)

# Fermi-Dirac integrals, with energy/kT = t^2; the integrands are even in t
dt = 0.05
t = np.arange(0, 12 + dt / 2, dt)
wt = np.full(t.size, dt)
wt[0] *= 0.5


def fermi(j, eta):
    occupation = 1 / (1 + np.exp(t**2 - np.asarray(eta)[..., None]))
    power = int(round(2 * j + 1))
    return 2 / math.gamma(j + 1) * (occupation * t**power) @ wt


def band_density(temp):
    return 2 * (mdos * kB * temp / (2 * math.pi * hbar**2)) ** 1.5


def local_length(dens, temp):
    eta_loc = brentq(lambda y: fermi(0.5, y) - dens / band_density(temp), -20, 60)
    stiff = float(fermi(0.5, eta_loc) / fermi(-0.5, eta_loc))
    debye = math.sqrt(eps * kB * temp / (e**2 * dens))
    return eta_loc, stiff, debye, debye * math.sqrt(stiff)


Nc = band_density(T)
eta, stiffness, LD, L = local_length(n, T)
ratio = L / LD
h_nd, h_deg = LD / 10, L / 10

for j in (-0.5, 0.5, 1.5):
    reference = float(mp.re(-mp.polylog(j + 1, -mp.exp(eta))))
    assert abs(fermi(j, eta) / reference - 1) < 1e-9
d = 1e-4
slope = (fermi(0.5, eta + d) - fermi(0.5, eta - d)) / (2 * d)
assert abs(slope / fermi(-0.5, eta) - 1) < 1e-7

# Low-density and low-temperature limits of the degenerate correction
dilute = local_length(1e23, T)[1]
assert abs((dilute - 1) / (1e23 / (Nc * math.sqrt(8))) - 1) < 0.01
EF0 = hbar**2 * (3 * math.pi**2 * n) ** (2 / 3) / (2 * mdos)
L_cold = math.sqrt(2 * eps * EF0 / (3 * e**2 * n))
assert abs(local_length(n, 30.0)[3] / L_cold - 1) < 0.005


# Nonlinear Poisson equation u'' = density(u)/n - 1
def fd_density(u):
    return fermi(0.5, eta + u) / fermi(0.5, eta)


def fd_slope(u):
    return fermi(-0.5, eta + u) / fermi(0.5, eta)


def poisson(density, derivative, us, step, span=40.0):
    count = int(round(span / step))
    x = step * np.arange(count + 1)
    u = us * np.exp(-x)
    u[-1] = 0
    change = np.inf
    for _ in range(40):
        inner = u[1:-1]
        residual = (u[:-2] - 2 * inner + u[2:]) / step**2 - density(inner) + 1
        bands = np.full((3, count - 1), 1 / step**2)
        bands[1] = -2 / step**2 - derivative(inner)
        delta = solve_banded((1, 1), bands, -residual)
        u[1:-1] += delta
        change = np.max(np.abs(delta))
        if change < 1e-13:
            break
    assert change < 1e-11
    field = (u[0] - u[1]) / step + step / 2 * (density(u[:1])[0] - 1)
    return u, field


def measured_length(density, derivative, step):
    u, _ = poisson(density, derivative, 1e-5, step)
    return 20 * step / math.log(u[0] / u[20])


def mesh_length(length, step):
    return step / (2 * math.asinh(step / (2 * length)))


len_boltz = measured_length(np.exp, np.exp, 0.1)
len_fd_fine = measured_length(fd_density, fd_slope, 0.1)
len_fd_ten = measured_length(fd_density, fd_slope, ratio / 10)
assert abs(len_boltz / mesh_length(1, 0.1) - 1) < 2e-5
assert abs(len_fd_fine / mesh_length(ratio, 0.1) - 1) < 2e-5
assert abs(len_fd_ten / mesh_length(ratio, ratio / 10) - 1) < 2e-5
err_boltz = len_boltz - 1
err_fine = len_fd_fine / ratio - 1
err_ten = len_fd_ten / ratio - 1
assert abs(err_boltz / (0.1**2 / 24) - 1) < 0.06
assert 0 < err_fine < err_ten

# Local-model surface field in accumulation: mesh against the first integral
us = e * bend / kT
pressure = (fermi(1.5, eta + us) - fermi(1.5, eta)) / fermi(0.5, eta)
field_fd = math.sqrt(2 * (pressure - us))
field_boltz = math.sqrt(2 * (math.exp(us) - 1 - us))
mesh_fine = poisson(fd_density, fd_slope, us, 0.1)[1] / field_fd - 1
mesh_half = poisson(fd_density, fd_slope, us, 0.05)[1] / field_fd - 1
mesh_ten = poisson(fd_density, fd_slope, us, ratio / 10)[1] / field_fd - 1
mesh_boltz = poisson(np.exp, np.exp, us, 0.05)[1] / field_boltz - 1
assert abs(mesh_fine) < 0.005 and abs(mesh_ten) < 0.01
assert 3.7 < mesh_fine / mesh_half < 4.3
assert abs(mesh_boltz) < 0.01
field_unit = kT / (e * LD) / 1e8
n_surface = n * float(fd_density(us))
L_surface = LD / math.sqrt(float(fd_slope(us)))

# Three-point kinetic energy at four kT above the Fermi level, heavy mass
n_fine, n_ten = math.ceil(layer / h_nd), math.ceil(layer / h_deg)
k_hot = math.sqrt(2 * ml * (eta + 4) * kT) / hbar


def kinetic_error(step, intervals):
    mode = max(1, round(k_hot * intervals * step / math.pi))
    k_mode = mode * math.pi / (intervals * step)
    value = eigh_tridiagonal(np.full(intervals - 1, 2.0),
                             np.full(intervals - 2, -1.0), eigvals_only=True,
                             select="i", select_range=(mode - 1, mode - 1))[0]
    error = value / (k_mode * step) ** 2 - 1
    assert abs(error / (-(k_mode * step) ** 2 / 12) - 1) < 0.01
    return error


kin_fine, kin_ten = kinetic_error(h_nd, n_fine), kinetic_error(h_deg, n_ten)

# Six valleys, field along a cube axis: (number, mass along axis, sheet mass)
valleys = [(2, ml, mt), (4, mt, math.sqrt(ml * mt))]
dk = 1e7
kgrid = (np.arange(-1500, 1500) + 0.5) * dk


def sheet(energy, sheet_mass):
    return sheet_mass * kT / (math.pi * hbar**2) * np.logaddexp(0, eta - energy / kT)


def occupied(k, mass, sheet_mass):
    return sheet(hbar**2 * k**2 / (2 * mass), sheet_mass)


def valley_response(q, mass, sheet_mass):
    diff = (occupied(kgrid - q / 2, mass, sheet_mass)
            - occupied(kgrid + q / 2, mass, sheet_mass))
    return np.sum(diff * mass / (hbar**2 * kgrid * q)) * dk / (2 * math.pi)


def response(q):
    return sum(g * valley_response(q, m, s) for g, m, s in valleys)


n_count = sum(g * np.sum(occupied(kgrid, m, s)) * dk / (2 * math.pi)
              for g, m, s in valleys)
assert abs(n_count / n - 1) < 1e-7
assert abs(response(1e6) * e**2 * L**2 / eps - 1) < 1e-4
q_cross = brentq(lambda q: eps * q**2 - e**2 * response(q), 1e8, 3e9)
L_nonlocal = 1 / q_cross
response_drop = response(1 / L) / response(1e6)


def diagonalized_response(q, mass, sheet_mass):
    amplitude, points, order = 1e-3 * kT, 80, np.arange(-14, 15)
    total = 0.0
    for k in (np.arange(points) + 0.5) / points * q - q / 2:
        ham = np.diag(hbar**2 * (k + order * q) ** 2 / (2 * mass) / kT)
        side = np.full(order.size - 1, amplitude / (2 * kT))
        ham = ham + np.diag(side, 1) + np.diag(side, -1)
        energy, vec = np.linalg.eigh(ham)
        overlap = np.sum(vec[:-1] * vec[1:], axis=0)
        total += np.sum(sheet(energy * kT, sheet_mass) * overlap)
    return -2 * total * q / points / (2 * math.pi) / amplitude


for _, m, s in valleys:
    assert abs(diagonalized_response(q_cross, m, s)
               / valley_response(q_cross, m, s) - 1) < 1e-4

# Width emptied by a hard wall in an otherwise flat potential
d_wall = sum(g * occupied(0.0, m, s) for g, m, s in valleys) / (4 * n)
k_box = np.arange(1, 400) * math.pi / layer
n_box = sum(g * np.sum(occupied(k_box, m, s)) for g, m, s in valleys)
assert abs((layer - n_box / n) / 2 / d_wall - 1) < 1e-4

# Nonparabolic bands: E(1+alpha*E) = hbar^2 k^2/(2m)
a = alpha * kT


def curved_density(y, curv):
    dos = t**2 * np.sqrt(1 + curv * t**2) * (1 + 2 * curv * t**2)
    return 4 / math.sqrt(math.pi) * np.sum(wt * dos / (1 + np.exp(t**2 - y)))


def momentum_density(y):
    def integrand(p):
        energy = (math.sqrt(1 + 4 * a * p * p) - 1) / (2 * a)
        return p * p / (1 + math.exp(energy - y))
    return 4 / math.sqrt(math.pi) * quad(integrand, 0, 14, epsabs=1e-11, limit=200)[0]


eta_np = brentq(lambda y: curved_density(y, a) - n / Nc, -5, 20)
assert abs(momentum_density(eta_np) / (n / Nc) - 1) < 1e-6
log_slope = math.log(curved_density(eta_np + d, a)
                     / curved_density(eta_np - d, a)) / (2 * d)
L_np = LD / math.sqrt(log_slope)

# Unscreened exchange at zero temperature, isotropic valleys
kF = (3 * math.pi**2 * n / 6) ** (1 / 3)
mu_x = -e**2 / (4 * math.pi * eps) * kF / math.pi
shell = quad(lambda x: x * math.log((1 + x) / (1 - x)), 0, 1)[0]
assert abs(shell - 1) < 1e-7
L_x = L * math.sqrt(1 + mu_x / (3 * kT * stiffness))

L_active = local_length(active * n, T)[3]
L_250, L_400 = local_length(n, 250.0)[3], local_length(n, 400.0)[3]
spacing = n ** (-1 / 3)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Donor density", n / 1e6, "cm^-3")
show("Relative permittivity of silicon (rough)", eps_rel)
show("Longitudinal mass (rough)", ml / m0, "m_e")
show("Transverse mass (rough)", mt / m0, "m_e")
show("Six-valley density-of-states mass", mdos / m0, "m_e")
show("Thermal energy kT", kT / e, "eV")
show("Band density N_c", Nc / 1e6, "cm^-3")
show("Density ratio n/N_c", n / Nc)
show("Reduced Fermi level eta", eta)
show("Fermi level above band edge", eta * kT / e, "eV")
show("F_1/2(eta)", float(fermi(0.5, eta)))
show("F_-1/2(eta)", float(fermi(-0.5, eta)))
show("Nondegenerate Debye length L_D", LD / nm, "nm")
show("Requested mesh spacing L_D/10", h_nd / nm, "nm")
show("Squared length ratio (L/L_D)^2", stiffness)
show("Length ratio L/L_D", ratio)
show("Degenerate screening length L", L / nm, "nm")
show("Degenerate mesh spacing L/10", h_deg / nm, "nm")
show("Intervals per L on requested mesh", L / h_nd)
show("Zero-temperature Thomas-Fermi length", L_cold / nm, "nm")
show("Layer thickness", layer / nm, "nm")
print("Intervals in layer, requested mesh:", n_fine)
print("Intervals in layer, degenerate mesh:", n_ten)
show("Decay-length error, Boltzmann, L_D/10", 100 * err_boltz, "%", 3)
show("Decay-length error, Fermi, L_D/10", 100 * err_fine, "%", 3)
show("Decay-length error, Fermi, L/10", 100 * err_ten, "%", 3)
show("Accumulation band bending", bend, "V")
show("Surface field, Fermi, local model", field_fd * field_unit, "MV/cm")
show("Surface field, Boltzmann, local model", field_boltz * field_unit, "MV/cm")
show("Boltzmann/Fermi field ratio", field_boltz / field_fd)
show("Oxide field, Fermi, local model without wall depletion (permittivity 3.9)",
     field_fd * field_unit * eps_rel / ox_rel, "MV/cm")
show("Surface-field mesh error, L_D/10", 100 * mesh_fine, "%", 3)
show("Surface-field mesh error, L/10", 100 * mesh_ten, "%", 3)
show("Surface density, local model", n_surface / 1e6, "cm^-3")
show("Local screening length at surface", L_surface / nm, "nm")
show("Intervals per surface length, L_D/10", L_surface / h_nd)
show("Intervals per surface length, L/10", L_surface / h_deg)
show("Kinetic-energy error, L_D/10", 100 * kin_fine, "%", 3)
show("Kinetic-energy error, L/10", 100 * kin_ten, "%", 3)
show("Response at q=1/L over response at q=0", response_drop)
show("Nonlocal crossover length 1/q", L_nonlocal / nm, "nm")
show("Hard-wall emptied width, flat potential", d_wall / nm, "nm")
show("Nonparabolicity (rough)", alpha * e, "1/eV")
show("L with nonparabolic bands", L_np / nm, "nm")
show("Exchange shift of Fermi level (zero-temperature estimate)", mu_x / e, "eV")
show("L with zero-temperature exchange estimate", L_x / nm, "nm")
show("Trial active donor fraction", active)
show("L at trial active fraction", L_active / nm, "nm")
show("L at 250 K", L_250 / nm, "nm")
show("L at 400 K", L_400 / nm, "nm")
show("Mean donor spacing n^(-1/3)", spacing / nm, "nm")
show("Mean donor number in volume L^3", n * L**3)
show("Silicon lattice constant (rough)", lattice / nm, "nm")
show("Atomic plane spacing a/4", lattice / 4 / nm, "nm")
print("every check passed")
```

It prints:

```
Temperature: 300 K
Donor density: 1e+20 cm^-3
Relative permittivity of silicon (rough): 11.7
Longitudinal mass (rough): 0.92 m_e
Transverse mass (rough): 0.19 m_e
Six-valley density-of-states mass: 1.061 m_e
Thermal energy kT: 0.02585 eV
Band density N_c: 2.744e+19 cm^-3
Density ratio n/N_c: 3.644
Reduced Fermi level eta: 2.522
Fermi level above band edge: 0.06521 eV
F_1/2(eta): 3.644
F_-1/2(eta): 1.675
Nondegenerate Debye length L_D: 0.4088 nm
Requested mesh spacing L_D/10: 0.04088 nm
Squared length ratio (L/L_D)^2: 2.176
Length ratio L/L_D: 1.475
Degenerate screening length L: 0.6031 nm
Degenerate mesh spacing L/10: 0.06031 nm
Intervals per L on requested mesh: 14.75
Zero-temperature Thomas-Fermi length: 0.5649 nm
Layer thickness: 20 nm
Intervals in layer, requested mesh: 490
Intervals in layer, degenerate mesh: 332
Decay-length error, Boltzmann, L_D/10: 0.0416 %
Decay-length error, Fermi, L_D/10: 0.0191 %
Decay-length error, Fermi, L/10: 0.0416 %
Accumulation band bending: 0.05 V
Surface field, Fermi, local model: 0.8847 MV/cm
Surface field, Boltzmann, local model: 1.785 MV/cm
Boltzmann/Fermi field ratio: 2.018
Oxide field, Fermi, local model without wall depletion (permittivity 3.9): 2.654 MV/cm
Surface-field mesh error, L_D/10: 0.0774 %
Surface-field mesh error, L/10: 0.168 %
Surface density, local model: 2.069e+20 cm^-3
Local screening length at surface: 0.5122 nm
Intervals per surface length, L_D/10: 12.53
Intervals per surface length, L/10: 8.494
Kinetic-energy error, L_D/10: -0.0579 %
Kinetic-energy error, L/10: -0.126 %
Response at q=1/L over response at q=0: 0.4458
Nonlocal crossover length 1/q: 0.774 nm
Hard-wall emptied width, flat potential: 1.44 nm
Nonparabolicity (rough): 0.5 1/eV
L with nonparabolic bands: 0.5851 nm
Exchange shift of Fermi level (zero-temperature estimate): -0.03096 eV
L with zero-temperature exchange estimate: 0.5449 nm
Trial active donor fraction: 0.8
L at trial active fraction: 0.6394 nm
L at 250 K: 0.591 nm
L at 400 K: 0.6311 nm
Mean donor spacing n^(-1/3): 2.154 nm
Mean donor number in volume L^3: 0.02193
Silicon lattice constant (rough): 0.543 nm
Atomic plane spacing a/4: 0.1358 nm
every check passed
```
